**Mott–Schottky plot of a fully depleted passive film**

For a film of fixed thickness L, relative permittivity κ and donor density N, the program tests that 1/C² rises linearly with the band bending ψs and then approaches the ceiling (4πL/κ)², in atomic units. C is the capacitance per area, and C_H is that of the compact layer in series. A finite-difference solution of Poisson's equation with mobile electrons is compared with the derived formulas. The assertions cover the line's slope and intercept, the ceiling, the leading-order approach to it, the mean position of the added charge and its transfer to the metal, and the crossing with the compact layer included. They also check that uneven donors change the rising part but leave the plateau in place. For the 3 nm example, full depletion begins at 0.68 V and the film plateau is 3.54 µF/cm². At 1.5 V, 96% of the added charge lands on the metal. A film that grows by 1.5 nm/V after full depletion instead has about 1.9 times the fixed-thickness 1/C² at that bending.

## Numerical verification

```python
"""Mott-Schottky plot of a thin n-type passive film of fixed thickness.

Result under test: 1/C^2 rises linearly with band bending psi until the
depletion layer spans the film, then tends to the ceiling (4 pi L/kappa)^2
(atomic units), because added charge then goes to the metal surface.
Symbols: L thickness, kappa relative permittivity, N donor density,
kT thermal energy, psi_s total band bending in the film, C capacitance per
area, C_H compact-layer capacitance, x distance from the electrolyte face.
The numerical side solves Poisson's equation with mobile electrons (SI based);
the formula side is evaluated in atomic units and converted.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Round model parameters, rough regime of a passive film on iron
L = 3.0              # nm
kappa = 12.0
N_cm3 = 1.0e20       # cm^-3
C_H = 20.0           # uF/cm^2
temperature = 298.15  # K
gap = 2.0            # eV, rough
growth = 1.5         # nm/V, rough
psi_end = 1.5        # V, end of the sweep in film band bending

kT = sc.k * temperature / sc.e                      # V
N = N_cm3 * 1e6                                     # m^-3
curvature = sc.e * N / (kappa * sc.epsilon_0) * 1e-18   # V/nm^2
eps_area = kappa * sc.epsilon_0 * 1e9 * 100         # uF/cm^2 times nm


def solve_film(psi_s, thickness, profile=None, thermal=kT, points=3001):
    """Return x, psi, C, sigma, field at face, metal share of added charge."""
    x = np.linspace(0.0, thickness, points)
    h = x[1] - x[0]
    donors = np.ones(points) if profile is None else profile(x / thickness)
    width = np.sqrt(2 * psi_s / curvature)
    if width < thickness:
        psi = 0.5 * curvature * np.maximum(width - x, 0.0)**2
    else:
        psi = (psi_s * (1 - x / thickness)
               - 0.5 * curvature * x * (thickness - x))
    psi[0], psi[-1] = psi_s, 0.0
    bands = np.full((3, points - 2), 1 / h**2)
    for _ in range(200):
        electrons = curvature * np.exp(-psi / thermal)
        residual = ((psi[2:] - 2 * psi[1:-1] + psi[:-2]) / h**2
                    - curvature * donors[1:-1] + electrons[1:-1])
        bands[1] = -2 / h**2 - electrons[1:-1] / thermal
        step = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    electrons = curvature * np.exp(-psi / thermal)
    bands[1] = -2 / h**2 - electrons[1:-1] / thermal
    rhs = np.zeros(points - 2)
    rhs[0] = -1 / h**2
    response = solve_banded((1, 1), bands, rhs)     # d psi(x) / d psi_s
    face_slope = (1 - response[0]) / h + 0.5 * h * electrons[0] / thermal
    metal_slope = response[-1] / h
    field = ((psi[0] - psi[1]) / h
             + 0.5 * h * (curvature * donors[0] - electrons[0]))
    return (x, psi, eps_area * face_slope, eps_area * field, field,
            metal_slope / face_slope)


# Formula side, atomic units
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
N_au = N * bohr**3
L_au = L * 1e-9 / bohr
cap_unit = sc.e / (hartree * bohr**2) * 100         # uF/cm^2
psi_full_au = 2 * np.pi * N_au * L_au**2 / kappa
psi_full = psi_full_au * hartree
C_film = kappa / (4 * np.pi * L_au) * cap_unit
line_slope = 8 * np.pi / (kappa * N_au) / cap_unit**2 / hartree
sigma_full = N_au * L_au * sc.e / bohr**2 * 100     # uC/cm^2
ceiling = 1 / C_film**2
ceiling_total = (1 / C_film + 1 / C_H)**2
crossing_total = psi_full + kT + sigma_full / C_H

# Straight line: a thick film that is never fully depleted
thick = [solve_film(p, 10.0) for p in (0.25, 0.60)]
y_thick = [1 / s[2]**2 for s in thick]
slope_num = (y_thick[1] - y_thick[0]) / 0.35
intercept_num = 0.25 - y_thick[0] / slope_num
assert abs(slope_num / line_slope - 1) < 3e-3
assert abs(intercept_num - kT) < 1e-3

# Same line with the compact layer in series
V_thick = [p + s[3] / C_H for p, s in zip((0.25, 0.60), thick)]
yt_thick = [(1 / s[2] + 1 / C_H)**2 for s in thick]
for v, y in zip(V_thick, yt_thick):
    assert abs(y / (line_slope * (v - kT) + 1 / C_H**2) - 1) < 3e-3

# Ceiling and its rounding; 5 V serves only as a mathematical limit
end = solve_film(psi_end, L)
far = solve_film(5.0, L)
assert abs(end[2] / C_film - 1) < 0.01
excess_num = far[2] / C_film - 1
excess_law = 4 * psi_full * kT**2 / (5.0 - psi_full)**3
assert abs(excess_num / excess_law - 1) < 0.05      # leading-order law
sigma_law = C_film * 5.0 + sigma_full / 2
assert abs(far[3] / sigma_law - 1) < 1e-3

# Crossing of the numerical line and the numerical plateau
slope_total = (yt_thick[1] - yt_thick[0]) / (V_thick[1] - V_thick[0])
plateau_total = (1 / far[2] + 1 / C_H)**2
crossing_num = V_thick[0] + (plateau_total - yt_thick[0]) / slope_total
assert abs(crossing_num - crossing_total) < 3e-3

# Mean position of the added charge, from two full solutions near the knee
low, high = solve_film(0.6995, L), solve_film(0.7005, L)
x = low[0]
h = x[1] - x[0]
added = curvature * (np.exp(-low[1] / kT) - np.exp(-high[1] / kT))
on_metal = ((high[1][-2] - low[1][-2]) / h)
mean_position = ((trapezoid(x * added, x) + L * on_metal)
                 / (trapezoid(added, x) + on_metal))
knee = solve_film(0.7, L)
assert abs(mean_position / (eps_area / knee[2]) - 1) < 2e-3


# Donor profile changes the rising part but not the plateau
def uneven(s):
    return 1 + 0.5 * np.cos(np.pi * s)


uneven_low, uneven_end, uneven_far = (
    solve_film(p, L, uneven) for p in (0.2, psi_end, 5.0))
even_low = solve_film(0.2, L)
warm_ratio = uneven_low[2] / even_low[2]
assert warm_ratio > 1.02            # far above the grid error
assert abs(uneven_end[2] / C_film - 1) < 0.01

# Beyond full depletion the profile only shifts the charge
weight = quad(lambda s: uneven(s) * (1 - s), 0, 1)[0]
sigma_uneven = C_film * 5.0 + sigma_full * weight
assert abs(uneven_far[3] / sigma_uneven - 1) < 1e-3

# With little thermal spreading the rising part follows the sharp edge,
# whose position is fixed by the first moment of the uncovered donors
cold = kT / 10
cold_uneven = solve_film(0.2, L, uneven, thermal=cold)
cold_even = solve_film(0.2, L, thermal=cold)


def moment_excess(width):
    moment = quad(lambda t: t * uneven(t / L), 0, width)[0]
    return curvature * moment - (0.2 - cold)


edge_uneven = brentq(moment_excess, 0.1, L)
cold_position = eps_area / cold_uneven[2]
assert abs(cold_position / edge_uneven - 1) < 0.02  # residual spreading
cold_ratio = cold_uneven[2] / cold_even[2]
assert cold_ratio > warm_ratio      # diffusion weakens the imprint

# Added charge moves from the film to the metal surface
assert even_low[5] < 0.10 and end[5] > 0.90

# Neglected effects
L_grown = L + growth * (psi_end - psi_full)
grown = solve_film(psi_end, L_grown)
growth_ratio = (end[2] / grown[2])**2
assert growth_ratio > 1.2

barrier = np.clip(end[1] * (1 - end[1] / gap), 0, None)     # eV, two-band
decay = np.sqrt(2 * sc.m_e * sc.e * barrier) / sc.hbar * 1e-9
wkb_exponent = 2 * trapezoid(decay, end[0])


def fermi(j, eta):
    return quad(lambda t: t**j * expit(eta - t), 0, max(eta, 0) + 50,
                limit=200)[0]


N_c = 2 * (sc.m_e * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5
eta = brentq(lambda z: 2 / np.sqrt(np.pi) * fermi(0.5, z) - N / N_c, -5, 20)
shift_fd = kT * quad(lambda u: fermi(0.5, eta - u), 0, 40,
                     limit=200)[0] / fermi(0.5, eta)
shift_pressure = kT * (2 / 3) * fermi(1.5, eta) / fermi(0.5, eta)
assert abs(shift_fd / shift_pressure - 1) < 1e-4

print(f"Film thickness L = {L:.1f} nm; relative permittivity = {kappa:.0f}")
print(f"Donor density N = {N_cm3:.1e} cm^-3; C_H = {C_H:.0f} uF/cm^2")
print(f"Temperature = {temperature:.2f} K; kT = {kT:.4f} eV")
print(f"Debye length = {np.sqrt(kT / curvature):.3f} nm")
print(f"Full-depletion bending psi_L = {psi_full:.3f} V")
print(f"  the same as an energy = {psi_full_au:.5f} hartree")
print(f"Crossing of line and ceiling, film alone = {psi_full + kT:.3f} V")
print(f"Donor charge of whole film = {sigma_full:.2f} uC/cm^2")
print(f"Compact-layer drop at full depletion = {sigma_full / C_H:.3f} V")
print(f"Crossing with compact layer, formula = {crossing_total:.3f} V")
print(f"Crossing with compact layer, numerical = {crossing_num:.3f} V")
print(f"Film plateau capacitance = {C_film:.3f} uF/cm^2")
print(f"Film ceiling of 1/C^2 = {ceiling:.5f} cm^4/uF^2")
print(f"Ceiling with compact layer = {ceiling_total:.5f} cm^4/uF^2")
print(f"Line slope, formula = {line_slope:.5f} cm^4/(uF^2 V)")
print(f"Line slope, numerical = {slope_num:.5f} cm^4/(uF^2 V)")
print(f"Line intercept, numerical = {intercept_num:.4f} V")
print("Table: psi_s (V); V-Vfb (V); film 1/C^2, sharp-knee law,")
print("  total 1/C^2 (cm^4/uF^2); mean position (nm); metal share (%)")
for p in (0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 1.0, 1.2, 1.5):
    s = solve_film(p, L)
    y = 1 / s[2]**2
    assert y <= ceiling * (1 + 1e-6)
    law = min(line_slope * (p - kT), ceiling)
    total = (1 / s[2] + 1 / C_H)**2
    print(f"  {p:.1f}  {p + s[3] / C_H:.3f}  {y:.5f}  {law:.5f}  "
          f"{total:.5f}  {eps_area / s[2]:.3f}  {100 * s[5]:.1f}")
print(f"Mean position at 0.7 V from charge changes = {mean_position:.3f} nm")
print(f"Excess of C over plateau at 5 V, numerical = {excess_num:.3e}")
print(f"Excess of C over plateau at 5 V, law = {excess_law:.3e}")
print(f"Uneven donors, C at 0.2 V = {uneven_low[2]:.3f} uF/cm^2")
print(f"Even donors, C at 0.2 V = {even_low[2]:.3f} uF/cm^2")
print(f"Uneven over even C at 0.2 V, room temperature = {warm_ratio:.3f}")
print(f"Uneven over even C at 0.2 V, kT/10 = {cold_ratio:.3f}")
print(f"Uneven donors, kT/10: mean position = {cold_position:.3f} nm")
print(f"Uneven donors, kT/10: sharp edge = {edge_uneven:.3f} nm")
print(f"Uneven donors, C at 1.5 V = {uneven_end[2]:.3f} uF/cm^2")
print(f"Even donors, C at 1.5 V = {end[2]:.3f} uF/cm^2")
print(f"Face field at psi_L (sharp edge) = {20 * psi_full / L:.2f} MV/cm")
print(f"Face field at 1.5 V = {10 * end[4]:.2f} MV/cm")
print(f"Rough growth rate = {growth:.1f} nm/V; grown L = {L_grown:.2f} nm")
print(f"Film 1/C^2 at 1.5 V, grown over frozen = {growth_ratio:.2f}")
print(f"Tunnelling exponent at 1.5 V, free mass = {wkb_exponent:.1f}")
print(f"Tunnelling factor exp(-exponent) = {np.exp(-wkb_exponent):.1e}")
print(f"Band density of states, free mass = {N_c * 1e-6:.2e} cm^-3")
print(f"Fermi level above band edge = {eta * kT:.3f} eV")
print(f"Degenerate value replacing kT in the line = {shift_fd:.4f} eV")
print(f"Rough gap = {gap:.1f} eV; gap minus psi_L = {gap - psi_full:.2f} eV")
print(f"Mean donor spacing N^(-1/3) = {N**(-1 / 3) * 1e9:.2f} nm")
print("verified")
```

Printed output:

```
Film thickness L = 3.0 nm; relative permittivity = 12
Donor density N = 1.0e+20 cm^-3; C_H = 20 uF/cm^2
Temperature = 298.15 K; kT = 0.0257 eV
Debye length = 0.413 nm
Full-depletion bending psi_L = 0.679 V
  the same as an energy = 0.02494 hartree
Crossing of line and ceiling, film alone = 0.704 V
Donor charge of whole film = 4.81 uC/cm^2
Compact-layer drop at full depletion = 0.240 V
Crossing with compact layer, formula = 0.945 V
Crossing with compact layer, numerical = 0.945 V
Film plateau capacitance = 3.542 uF/cm^2
Film ceiling of 1/C^2 = 0.07972 cm^4/uF^2
Ceiling with compact layer = 0.11046 cm^4/uF^2
Line slope, formula = 0.11749 cm^4/(uF^2 V)
Line slope, numerical = 0.11748 cm^4/(uF^2 V)
Line intercept, numerical = 0.0256 V
Table: psi_s (V); V-Vfb (V); film 1/C^2, sharp-knee law,
  total 1/C^2 (cm^4/uF^2); mean position (nm); metal share (%)
  0.2  0.322  0.02048  0.02048  0.03730  1.521  3.6
  0.3  0.453  0.03213  0.03223  0.05255  1.904  8.8
  0.4  0.579  0.04348  0.04398  0.06684  2.216  17.7
  0.5  0.701  0.05396  0.05572  0.07969  2.468  30.4
  0.6  0.822  0.06272  0.06747  0.09026  2.661  45.2
  0.7  0.941  0.06914  0.07922  0.09793  2.794  59.4
  0.8  1.060  0.07332  0.07972  0.10289  2.877  70.8
  1.0  1.296  0.07730  0.07972  0.10761  2.954  84.9
  1.2  1.532  0.07868  0.07972  0.10923  2.980  91.5
  1.5  1.886  0.07935  0.07972  0.11002  2.993  95.8
Mean position at 0.7 V from charge changes = 2.794 nm
Excess of C over plateau at 5 V, numerical = 2.190e-05
Excess of C over plateau at 5 V, law = 2.220e-05
Uneven donors, C at 0.2 V = 7.517 uF/cm^2
Even donors, C at 0.2 V = 6.987 uF/cm^2
Uneven over even C at 0.2 V, room temperature = 1.076
Uneven over even C at 0.2 V, kT/10 = 1.110
Uneven donors, kT/10: mean position = 1.458 nm
Uneven donors, kT/10: sharp edge = 1.449 nm
Uneven donors, C at 1.5 V = 3.548 uF/cm^2
Even donors, C at 1.5 V = 3.550 uF/cm^2
Face field at psi_L (sharp edge) = 4.52 MV/cm
Face field at 1.5 V = 7.26 MV/cm
Rough growth rate = 1.5 nm/V; grown L = 4.23 nm
Film 1/C^2 at 1.5 V, grown over frozen = 1.88
Tunnelling exponent at 1.5 V, free mass = 17.2
Tunnelling factor exp(-exponent) = 3.5e-08
Band density of states, free mass = 2.49e+19 cm^-3
Fermi level above band edge = 0.070 eV
Degenerate value replacing kT in the line = 0.0428 eV
Rough gap = 2.0 eV; gap minus psi_L = 1.32 eV
Mean donor spacing N^(-1/3) = 2.15 nm
verified
```
